# Office hours: Fisher's solution of the classical Heisenberg chain

**Lecturer:** We study $N$ spins on a line with spacing $a$ and free ends. The energy is

$$H=-J\sum_{i}\mathbf S_i\cdot\mathbf S_{i+1},$$

with each bond counted once, so $J>0$ favours parallel neighbours. The spins are classical vectors $\mathbf S_i=\sqrt{S(S+1)}\,\mathbf n_i$ with $|\mathbf n_i|=1$. The temperature is $T>0$, $J\neq0$, and

$$K=\frac{J\,S(S+1)}{k_BT}.$$

The Boltzmann weight is then a product of bond factors $e^{K\mathbf n_i\cdot\mathbf n_{i+1}}$.

## Problem 1: one bond

**Lecturer:** Hold $\mathbf n$ fixed and let its neighbour $\mathbf n'$ fluctuate with weight $e^{K\mathbf n\cdot\mathbf n'}$. Find the normalisation and the mean of $\mathbf n'$.

**Solution.**

**Student:** I take $\mathbf n$ as polar axis and write $x=\cos\theta=\mathbf n\cdot\mathbf n'$. The normalisation is

$$2\pi\int_{-1}^{1}e^{Kx}\,dx=\frac{4\pi\sinh K}{K}.$$

The mean of $x$ is the logarithmic derivative of this with respect to $K$:

$$u\equiv\langle x\rangle=\coth K-\frac1K .$$

But you asked for a vector, and I have a number.

**Lecturer:** The weight is symmetric under rotation about $\mathbf n$, so the components of $\mathbf n'$ perpendicular to $\mathbf n$ average to zero. What remains is

$$\langle\mathbf n'\rangle_{\mathbf n}=u\,\mathbf n .$$

The normalisation does not depend on the direction of $\mathbf n$. Both facts are needed next.

## Problem 2: correlations along the chain

**Lecturer:** Show that $\langle\mathbf n_0\cdot\mathbf n_r\rangle=u^r$ for $r\ge0$.

**Student:** I object before we start. A spin inside the chain has two neighbours, and Problem 1 gave it one.

**Solution.**

**Lecturer:** Start at the free ends. The last spin on the right has one neighbour, and integrating over it gives the constant $4\pi\sinh K/K$. Its neighbour is now the last spin, so the step repeats until spin $r$ is the right end. The same procedure from the left makes spin $0$ the left end. The constants cancel between numerator and denominator.

**Student:** So spin $r$ now has one neighbour, spin $r-1$, and I may replace $\mathbf n_r$ by its mean $u\,\mathbf n_{r-1}$. Then

$$\langle\mathbf n_0\cdot\mathbf n_r\rangle=u\,\langle\mathbf n_0\cdot\mathbf n_{r-1}\rangle=\dots=u^r\langle\mathbf n_0\cdot\mathbf n_0\rangle=u^r .$$

**Lecturer:** And your second neighbour has been accounted for: it contributed a constant factor.

## Problem 3: correlation length

**Lecturer:** Define $\xi$ by $|\langle\mathbf n_0\cdot\mathbf n_r\rangle|=e^{-ra/\xi}$. Find $\xi$ and its form for $|K|\to\infty$.

**Solution.**

**Student:** Comparing with $|u|^r$ gives

$$\xi=-\frac{a}{\ln|u|}.$$

For large positive $K$, $\coth K$ differs from 1 by the exponentially small amount $e^{-K}/\sinh K$. Hence $\ln u=-1/K+O(1/K^2)$, and $\xi/(Ka)\to1$. For negative $J$ the logarithm would see a negative $u$, which is presumably why you wrote the modulus.

**Lecturer:** Yes. The function $u(K)$ is odd, so reversing the sign of $J$ multiplies the correlation by $(-1)^r$ and leaves $\xi$ unchanged. For both signs

$$\xi\to|K|\,a=\frac{|J|\,S(S+1)}{k_BT}\,a\qquad(T\to0).$$

**Student:** So there is no ordering temperature?

**Lecturer:** At every $T>0$ we have $|u|<1$, because $u$ is the mean of a cosine under a smooth weight. The correlation therefore decays to zero with distance.

## Problem 4: susceptibility

**Lecturer:** Add the field energy $-g\mu_BB\sum_iS_i^z$, where $\mathbf S_i$ is taken along the magnetic moment and $B$ is the field acting on the spins. With $M=g\mu_B\sum_i\langle S_i^z\rangle$, find $\chi=\partial M/\partial B$ at $B=0$ for large $N$.

**Solution.**

**Student:** Differentiating the Boltzmann average brings down the field term. At zero field $\langle S_i^z\rangle=0$, so

$$\chi=\frac{g^2\mu_B^2}{k_BT}\sum_{i,k}\langle S_i^zS_k^z\rangle
=\frac{g^2\mu_B^2S(S+1)}{3k_BT}\sum_{i,k}u^{|i-k|}.$$

The factor $1/3$ comes from isotropy: each Cartesian component carries a third of the scalar product. Then I sum a geometric series on both sides of each site. But the end spins have one side.

**Lecturer:** Then do the finite sum. There are $N$ terms with $i=k$ and $2(N-m)$ terms at distance $m$:

$$N+2\sum_{m=1}^{N-1}(N-m)u^m=N\,\frac{1+u}{1-u}-\frac{2u(1-u^N)}{(1-u)^2}.$$

At fixed $T>0$ the last term stays bounded as $N$ grows, so its share per spin vanishes. The result is

$$\boxed{\;\chi=\frac{N g^2\mu_B^2S(S+1)}{3k_BT}\,\frac{1+u}{1-u}\;}$$

## Problem 5: why $S(S+1)$?

**Student:** A vector of length $S$ would look more natural to me. Why should I accept $S(S+1)$?

**Lecturer:** Compare with quantum spins. Expand the susceptibility of the quantum chain to first order in $J/k_BT$ and see which length matches.

**Solution.**

**Lecturer:** The quantum $H$ commutes with the total spin, so $\chi$ is again $g^2\mu_B^2/(k_BT)$ times $\sum_{i,k}\langle S_i^zS_k^z\rangle$. At infinite temperature every state has equal weight, and

$$\langle (S^z)^2\rangle_0=\frac{S(S+1)}{3}.$$

**Student:** For first order I expand $e^{-H/k_BT}\approx1-H/k_BT$. The trace of $H$ vanishes, because a single spin component has zero trace. For the same reason, a bond contributes when $i$ and $k$ are its two ends:

$$\langle S_i^zS_{i+1}^z\rangle\approx\frac{J}{k_BT}\left[\frac{S(S+1)}{3}\right]^2 .$$

Two neighbours per site give the sum per spin

$$\frac{S(S+1)}{3}\left(1+2\cdot\frac K3\right).$$

**Lecturer:** Now the classical side. For small $K$, $u=K/3+O(K^3)$, so $(1+u)/(1-u)=1+2\cdot\frac K3+O(K^2)$. With length squared $S(S+1)$, the classical and quantum results agree through this order. With length squared $S^2$, the leading term would already differ.

## Problem 6: an easy plane

**Student:** Your chain is isotropic. If the spins prefer a plane, the derivation collapses.

**Lecturer:** Then let us measure the damage. Add $D\sum_j(S_j^z)^2$ with $D>0$, which makes the $xy$ plane easy. Find the change of $\chi$ to first order in $D$, for $J>0$ and a long chain.

**Solution.**

**Lecturer:** Write $\alpha=DS(S+1)/k_BT$ and $Q_j=(n_j^z)^2-\tfrac13$. The constant $\tfrac13$ cancels in averages. In the isotropic chain $\langle Q_j\rangle=0$, so

$$\delta\langle n_i^zn_k^z\rangle=-\alpha\sum_j\langle n_i^zn_k^zQ_j\rangle .$$

**Student:** Integrating out a spin turned $\mathbf n'$ into $u\,\mathbf n$. What happens to $Q$?

**Lecturer:** The average of the traceless tensor $n'_an'_b-\delta_{ab}/3$ must be symmetric about $\mathbf n$, so it is a multiple $u_2$ of $n_an_b-\delta_{ab}/3$. Contracting both with $n_an_b$ fixes the factor:

$$u_2=\left\langle\frac{3x^2-1}{2}\right\rangle=1-\frac{3u}{K}.$$

**Student:** Then I reduce the three-spin averages from the outside inward. If $j$ lies between $i$ and $k$ or coincides with one of them, I get $c\,u^{|i-j|+|k-j|}$ with $c=\langle n_z^4\rangle-\tfrac13\langle n_z^2\rangle=\tfrac15-\tfrac19$. If $i$ and $k$ are on the same side of $j$, with $k$ at least as near, I get $c\,u^{|i-k|}u_2^{|k-j|}$.

**Lecturer:** Fix $j$ and sum over $i$ and $k$. Let

$$\sigma=\frac{u}{1-u},\qquad R=\frac{1+u}{1-u}=1+2\sigma,\qquad R_2=\frac{1+u_2}{1-u_2}=\frac{2}{3u/K}-1 .$$

In units of $c$, the first class gives $1+4\sigma+2\sigma^2$. The second gives $2R\,u_2/(1-u_2)=R(R_2-1)$. Together,

$$\sum_{i,k}\langle n_i^zn_k^zQ_j\rangle=c\left[\frac{R^2-1}{2}+RR_2\right].$$

The unperturbed sum per spin is $R/3$. Dividing,

$$\frac{\delta\chi_z}{\chi}=-\varepsilon,\qquad
\varepsilon=3c\,\alpha\left[R_2+\frac12\left(R-\frac1R\right)\right].$$

**Student:** And in the plane?

**Lecturer:** Consider the sum over components, $\langle\mathbf n_i\cdot\mathbf n_k\,Q_j\rangle$. The scalar product is unchanged by a common rotation of all spins, while $Q_j$ averages to zero over such rotations. So the three changes add to zero, and $\delta\chi_x/\chi=\delta\chi_y/\chi=+\varepsilon/2$. The directional average $(\chi_x+\chi_y+\chi_z)/3$ keeps Fisher's value to first order in $D$.

**Student:** Fine, the derivation bends instead of collapsing. When does it break?

**Lecturer:** We need a convention. Let the crossover temperature $T_x$ be where the first-order expression $\varepsilon$ reaches 1. "Well above the crossover" then means $\varepsilon\ll1$.

## Problem 7: the CsNiF₃ setting

**Lecturer:** Treat CsNiF₃ as a ferromagnetic $S=1$ chain well above its easy-plane crossover. We use a model chain with assumed parameters: $J/k_B=20$ K, $D/k_B=5$ K, $g=2$ and $a=3$ Å. Find $\xi$ and the molar $\chi$ at 100 K and 50 K, and check that the temperatures qualify.

**Solution.**

**Student:** With $S(S+1)=2$, I evaluate $K$, then $u$, then everything else. For one mole of spins I set $N=N_A$.

| Quantity | at 100 K | at 50 K |
|---|---|---|
| $K$ | 0.400 | 0.800 |
| $u$ | 0.132 | 0.256 |
| $\xi$ (Å) | 1.48 | 2.20 |
| $(1+u)/(1-u)$ | 1.30 | 1.69 |
| $\chi$ (J T⁻² mol⁻¹) | 0.130 | 0.338 |
| $\varepsilon$ | 0.0344 | 0.0870 |

**Lecturer:** And the crossover?

**Student:** Since $\alpha=(D/J)K$, the condition $\varepsilon=1$ is an equation for $K$ alone. Its numerical root is $K=3.19$, which gives $T_x=12.6$ K. The higher temperature is more than five times that, and $\varepsilon$ is below one twentieth there. At the lower temperature it is still below one tenth. But your correlation length is shorter than the lattice spacing. That cannot mean anything.

**Lecturer:** It means that $u<1/e$: the correlation drops by more than a factor $e$ over one bond. The length $\xi$ is a decay rate written as a distance, and nothing in its definition requires $\xi>a$.

**Student:** Could I have used $\xi\approx Ka$ and saved the logarithm?

**Lecturer:** At 100 K that would give 1.20 Å instead of 1.48 Å. The short form was derived for $K\to\infty$, and here $K<1$.

**Student:** One more complaint. Halving the temperature more than doubled $\chi$. Curie's law promises a factor of two.

**Lecturer:** Curie's law is the prefactor. The factor $(1+u)/(1-u)$ also grew, because neighbours align more strongly as $K$ rises. If you want the directions separately at 100 K, the first-order shifts give $\chi_z=0.126$ J T⁻² mol⁻¹ and $\chi_x=\chi_y=0.133$ J T⁻² mol⁻¹.

Their directional average is the Fisher value in the table. These numbers belong to the model chain with classical spins and the assumed parameters.